# Is the weak-noise escape path really time-reversed relaxation when the drift circulates?

**Question.** I model the switching of a silicon micromechanical resonator whose spring is pumped near twice its eigenfrequency $\omega_0$. The displacement is $q=\mathrm{Re}(z\,e^{-i\omega t})$, the pump frequency is $2\omega$, and the slow amplitude $z=X+iY$ obeys

$$\dot z=-(\Gamma+i\Delta)z-(\eta+i\kappa)|z|^2z+s\,e^{i\varphi}z^*+\sqrt{2D}\,(\xi_1+i\xi_2),\qquad \Delta=\omega_0-\omega .$$

Here $\Gamma,\eta>0$ are linear and nonlinear damping, $\kappa>0$ is the amplitude-dependent frequency shift, $s>0$ is the pump strength, and $\xi_{1,2}$ are independent unit white noises. Two vibration states of opposite phase are stable, and noise switches between them. I have read that the escape path is the relaxation path run backwards, at a cost $\beta\,\Delta U$. How is that derived, and does it survive when the drift is not a gradient?

---

**Answer.** The cost $\beta\,\Delta U$ survives if the non-gradient part of the drift is orthogonal to $\nabla U$. The path is then a reversed relaxation path of the system *with the circulating part reversed*. Your resonator has this structure at one particular detuning.

## 1. Premises and path weight

Let $x\in\mathbb R^n$ obey

$$\dot x=f(x)+\sqrt{2D}\,\xi(t),\qquad \langle\xi_i(t)\xi_j(t')\rangle=\delta_{ij}\,\delta(t-t'),$$

with smooth $f$, constant $D$, and an asymptotically stable fixed point $x_A$. Weak noise means $D\to0$ at fixed $f$.

In the Itô discretisation with time step $\tau$, set $v_k=(x_{k+1}-x_k)/\tau-f(x_k)$. The increment is Gaussian, so

$$P(x_{k+1}|x_k)=\frac{e^{-\tau|v_k|^2/4D}}{(4\pi D\tau)^{n/2}}=\int\!\frac{d^nk'}{(2\pi)^n}\,e^{-\tau(ik'\cdot v_k+D|k'|^2)} .$$

With $p=ik'$, the exponent on the right is $-[\,p\cdot(x_{k+1}-x_k)-H\tau\,]$, where

$$H(x,p)=p\cdot f(x)+D\,p^2 .$$

The exponent is stationary in $p$ at $p=v_k/2D$. Inserting this value gives the path weight $e^{-S}$ with

$$S[x]=\int dt\,\big(p\cdot\dot x-H\big)=\frac1{4D}\int dt\,|\dot x-f(x)|^2 .$$

Since $DS$ does not depend on $D$, the path of least $S$ dominates as $D\to0$. Hamilton's first equation for that path is $\dot x=\partial H/\partial p=f+2Dp$.

## 2. The equation for the quasi-potential

Define $W(x)$ as the infimum of $S$ over all paths from $x_A$ to $x$ and over all durations. Split off the last interval $dt$, traversed with velocity $v$. Where $W$ is differentiable,

$$W(x)=\min_v\Big[W(x)-v\cdot\nabla W\,dt+\frac{|v-f|^2}{4D}\,dt\Big].$$

The minimum lies at $v=f+2D\nabla W$. Inserting it gives

$$\boxed{\,f\cdot\nabla W+D\,|\nabla W|^2=0\,}$$

This is $H(x,\nabla W)=0$. Comparing $v$ with Hamilton's first equation gives $p=\nabla W$, so the optimal path has zero energy.

The second Hamilton equation follows as well. Differentiating the boxed equation with respect to $x_i$ gives

$$(f_j+2D\,\partial_jW)\,\partial_i\partial_jW=-(\partial_if_j)\,\partial_jW .$$

The left side is $\dot p_i$ along the path, and the right side is $-\partial H/\partial x_i$.

## 3. A smooth solution gives a lower bound

Let $W$ be any smooth solution of the boxed equation. Expanding a square gives

$$|\dot x-f|^2=|\dot x-f-2D\nabla W|^2+4D\,\nabla W\cdot(\dot x-f)-4D^2|\nabla W|^2 .$$

Substitute $-f\cdot\nabla W=D|\nabla W|^2$. The terms in $|\nabla W|^2$ cancel, and

$$S[x]=W(x_{\rm end})-W(x_{\rm start})+\frac1{4D}\int dt\,|\dot x-f-2D\nabla W|^2 .$$

Hence $S\ge W(x_{\rm end})-W(x_{\rm start})$ for every path, with equality when $\dot x=f+2D\nabla W$ throughout.

## 4. Gradient plus orthogonal circulation

Now suppose

$$f=-\mu\nabla U+l,\qquad l\cdot\nabla U=0,\qquad \beta\equiv\mu/D,$$

with constant $\mu>0$. Try $W=\beta\,[U(x)-U(x_A)]$:

$$f\cdot\nabla W+D|\nabla W|^2=-\mu\beta|\nabla U|^2+D\beta^2|\nabla U|^2=0 .$$

So $p=\beta\nabla U$, and the optimal path obeys

$$\boxed{\,\dot x=f+2D\beta\nabla U=+\mu\nabla U+l\,}$$

The gradient part changes sign and $l$ does not. The reversed path $y(t)=x(-t)$ therefore obeys

$$\dot y=-\mu\nabla U-l ,$$

which is noiseless relaxation with $l$ replaced by $-l$. For $l=0$ this is the original relaxation.

If the solution $y$ that starts at $x$ tends to $x_A$, its reversal connects $x_A$ to $x$ and attains the bound. The reversal needs infinite time to leave $x_A$. A finite-time path can first go straight to a point of it at distance $\epsilon$ from $x_A$ in unit time. Since $f(x_A)=0$, this costs $O(\epsilon^2)$, so the infimum is unchanged:

$$W(x)=\beta\,[U(x)-U(x_A)] .$$

## 5. The resonator

Choose the pump frequency so that

$$\frac{\Delta}{\Gamma}=\frac{\kappa}{\eta}\equiv\rho .$$

Rotating the phase reference of $z$ by $\theta$ changes $\varphi$ to $\varphi-2\theta$ and leaves the isotropic noise statistically unchanged. Choose $\theta$ so that the pump coefficient becomes $(1+i\rho)g$ with $g=s/\sqrt{1+\rho^2}$. The drift is then

$$f_X+if_Y=-(1+i\rho)\big(\Gamma z+\eta|z|^2z-g z^*\big).$$

The last bracket equals $\partial_XU+i\,\partial_YU$ for

$$U=\tfrac12(\Gamma-g)X^2+\tfrac12(\Gamma+g)Y^2+\tfrac14\eta\,(X^2+Y^2)^2 .$$

Thus $\mu=1$, $\beta=1/D$ and $l=\rho\,(\partial_YU,\,-\partial_XU)$, which is orthogonal to $\nabla U$. Also $\nabla\cdot l=0$, so $e^{-U/D}$ is a stationary solution of the Fokker–Planck equation.

**Fixed points.** Since $|f|^2=(1+\rho^2)|\nabla U|^2$, the fixed points are the critical points of $U$. For $g>\Gamma$ they are $z=0$ and $z=\pm r_0$ with $r_0=\sqrt{(g-\Gamma)/\eta}$.

- At $\pm r_0$ the second derivatives are $U_{XX}=2(g-\Gamma)$ and $U_{YY}=2g$, with $U_{XY}=0$. These are minima. Noiseless motion obeys $\dot U=-|\nabla U|^2$, so they are stable.
- At $0$ the second derivatives are $\Gamma-g<0$ and $\Gamma+g>0$. This is a saddle.

**Lower bound for switching.** A path from $A=r_0$ to $B=-r_0$ must cross the line $X=0$. There $U=\frac12(\Gamma+g)Y^2+\frac14\eta Y^4\ge0=U(0)$. By section 3, its action is at least

$$W_S=\frac{U(0)-U(r_0)}{D}=\frac{(g-\Gamma)^2}{4\eta D}.$$

**The bound is approached.** Reflection $Y\to-Y$ leaves $U$ unchanged and turns $-\nabla U+l$ into $-\nabla U-l$. It therefore suffices to follow the original relaxation out of the saddle on the side $X>0$. Along it $U$ falls below $0$, so it cannot cross $X=0$, where $U\ge0$. Because $U\to\infty$ at large $|z|$, the motion is bounded. By LaSalle's theorem it ends at a critical point, which must be $A$.

The escape path is thus this relaxation path, **run backwards and reflected in the $X$ axis**. A push of arbitrarily small cost carries the system past the saddle, and noiseless relaxation to $B$ adds no action.

**Angle at the saddle.** Linearising $f$ at $0$ gives the growth rate $\lambda=Q-\Gamma$ with $Q=\sqrt{\Gamma^2+(g^2-\Gamma^2)(1+\rho^2)}$. The unstable direction is $(1,m)$ with

$$m=\frac{Q-g}{\rho\,(\Gamma+g)} .$$

The escape path arrives along the line of direction $(1,-m)$, so the two paths meet at the angle $2\arctan m$.

**Switching time.** The drift is smooth and confining, with two stable points and one saddle. The Freidlin–Wentzell theorem then gives, for the mean time $T$ from $A$ to a small disc around $B$,

$$\lim_{D\to0}D\ln T=D\,W_S=\frac{(g-\Gamma)^2}{4\eta}.$$

## 6. Numerical illustration

Take a model resonator with these assumed parameters:

- $\Gamma=$ 100 s⁻¹ and $s=$ 350 s⁻¹
- $\eta=$ 1 nm⁻² s⁻¹ and $\kappa=$ 2 nm⁻² s⁻¹
- $D=$ 60 nm² s⁻¹

Then $\rho=$ 2, and the required detuning is $\Delta=$ 200 s⁻¹. The pump frequency in hertz must lie $\Delta/\pi=$ 63.7 Hz below twice the eigenfrequency. Further,

- $g=$ 157 s⁻¹, which exceeds $\Gamma$;
- the stable amplitude is $r_0=$ 7.52 nm;
- the barrier is $U(0)-U(r_0)=$ 799 nm² s⁻¹.

The switching exponent is

$$W_S=\frac{(g-\Gamma)^2}{4\eta D}=13.3,$$

and the exponential factor is $e^{W_S}=$ 6.05 × 10⁵. The prefactor of $T$ is not fixed by this leading-order result. At the saddle, the escape and relaxation paths meet at 28.6 degrees.

To see that the bend matters, compare other curves from $A$ to the saddle. For any curve,

$$|\dot x-f|^2=(|\dot x|-|f|)^2+2\big(|\dot x||f|-\dot x\cdot f\big),$$

so the least action over all speeds is $\frac1{2D}\int(|f|\,|dx|-f\cdot dx)$, reached at $|\dot x|=|f|$. On the straight segment $Y=0$ this equals $\frac12\big(1+\sqrt{1+\rho^2}\big)W_S$.

| Path from $A$ to the saddle | Least action |
|---|---|
| straight segment, $Y=0$ | 21.5 |
| parabola, $Y=-\frac14X(1-X/r_0)$ | 15.4 |
| escape path, $\dot x=\nabla U+l$ | 13.3 |

Bending the path to the side opposite the relaxation path's departure from the saddle lowers the cost. The path $\dot x=\nabla U+l$ attains the minimum, $W_S=\beta\,\Delta U$.